# Linear-Ramp Breakdown Field from an Exponential-in-Field Lifetime Law: a program that tests the result

```python
# RESULT UNDER TEST
# A dielectric has constant-stress lifetime T(E) = t0*exp(-gamma*E).
# Damage grows as dD/dt = 1/T(E(t)); breakdown occurs at D = 1.
# For a linear ramp E = R*t the breakdown field is
#     E_b = ln(1 + gamma*R*t0)/gamma,
# which is logarithmic in R when gamma*R*t0 >> 1.
# Symbols: E field (MV/cm), R ramp rate (MV/cm/s), gamma (cm/MV), T and t0 (s).
# Example: 50 nm SiO2 on 4H-SiC at 150 C, with rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

gamma = 4.0
anchor_field = 9.5
anchor_life = 100.0
use_field = 4.0
thickness_nm = 50.0
temperature = 423.15
rates = [0.01, 0.1, 1.0]
t0 = anchor_life * np.exp(gamma * anchor_field)
year = const.year


def life(field):
    return anchor_life * np.exp(-gamma * (field - anchor_field))


def integral(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def ramp_breakdown(damage_rate, rate, start=0.0, lower=None):
    """Field at which the numerically integrated damage reaches one."""
    if lower is None:
        lower = start + 1e-6
    return brentq(lambda e: np.log(integral(damage_rate, start, e) / rate),
                  lower, 20.0, xtol=1e-11)


def exponential_damage(field):
    return 1.0 / life(field)


print("gamma = %.2f cm/MV; oxide %.0f nm; T = %.2f K"
      % (gamma, thickness_nm, temperature))
print("anchor lifetime = %.0f s at %.1f MV/cm" % (anchor_life, anchor_field))
print("t0 = %.3e s; crossover rate = %.2e MV/cm/s" % (t0, 1 / (gamma * t0)))

# Exact result and its two limits, in units where gamma = t0 = 1
for x in [0.01, 0.1, 1.0, 10.0, 100.0]:
    numeric = ramp_breakdown(np.exp, x)
    assert abs(numeric - np.log(1 + x)) < 1e-8
    print("gamma*R*t0 = %6.2f: gamma*E_b = %.4f, log limit %.4f"
          % (x, numeric, np.log(x)))
    if x == 0.01:
        assert abs(numeric / x - 1) < 0.01
    if x == 100.0:
        assert abs(numeric - np.log(x)) < 0.011

# Ramp breakdown for the oxide
breakdown = []
for rate in rates:
    numeric = ramp_breakdown(exponential_damage, rate)
    assert abs(numeric - np.log1p(gamma * rate * t0) / gamma) < 1e-7
    anchored = anchor_field + np.log(gamma * rate * anchor_life) / gamma
    assert abs(numeric - anchored) < 1e-7
    assert abs(life(numeric) * gamma * rate - 1) < 1e-6
    breakdown.append(numeric)
    print("R = %.2f MV/cm/s (%.2f V/s): E_b = %.3f MV/cm (%.2f V)"
          % (rate, rate * thickness_nm * 0.1, numeric,
             numeric * thickness_nm * 0.1))
    print("   ramp time %.1f s; constant-stress life at E_b %.3f s"
          % (numeric / rate, life(numeric)))
slope = (breakdown[2] - breakdown[0]) / 2
gamma_recovered = np.log(rates[2] / rates[0]) / (breakdown[2] - breakdown[0])
assert abs(slope - np.log(10) / gamma) < 1e-7
assert abs(gamma_recovered - gamma) < 1e-6
print("slope = %.4f MV/cm per decade; recovered gamma = %.4f cm/MV"
      % (slope, gamma_recovered))
fast = breakdown[2]

# Damage is concentrated near the end of the ramp
for interval in [1 / gamma, 1.0]:
    fraction = (integral(exponential_damage, fast - interval, fast)
                / integral(exponential_damage, 0, fast))
    assert abs(fraction - (1 - np.exp(-gamma * interval))) < 1e-7
    print("damage made in last %.2f MV/cm = %.2f %%"
          % (interval, 100 * fraction))

# Extrapolation from a ramp to the use field
use_life = np.exp(gamma * (fast - use_field)) / (gamma * rates[2])
assert abs(use_life / life(use_field) - 1) < 1e-6
gamma_low = 0.9 * gamma
low_life = np.exp(gamma_low * (fast - use_field)) / (gamma_low * rates[2])
print("life at %.1f MV/cm = %.3e s = %.3e years"
      % (use_field, use_life, use_life / year))
print("gamma 10 %% lower, same E_b: life shorter by factor %.1f"
      % (use_life / low_life))

# Nonlinear but separable damage kinetics give the same breakdown field


def kinetics(state):
    return 1 + 5 * state


kinetic_integral = integral(lambda s: 1 / kinetics(s), 0, 1)


def reached_failure(field, state):
    return state[0] - 1


reached_failure.terminal = True
solution = solve_ivp(
    lambda e, s: [kinetics(s[0]) * kinetic_integral / (life(e) * rates[2])],
    [0, 14], [0.0], events=reached_failure, max_step=0.05,
    rtol=1e-9, atol=1e-12)
nonlinear_field = solution.t_events[0][0]
assert abs(nonlinear_field - fast) < 1e-5
print("nonlinear separable kinetics: E_b = %.3f MV/cm" % nonlinear_field)

# Field-dependent critical density: same constant-stress law, other intercept
generation = gamma / 2
threshold_slope = gamma - generation


def threshold_balance(field, rate):
    created = integral(lambda e: np.exp(generation * (e - anchor_field)),
                       0, field) / (rate * anchor_life)
    return np.log(created) + threshold_slope * (field - anchor_field)


threshold_fields = [brentq(threshold_balance, 1, 20, args=(r,), xtol=1e-11)
                    for r in rates]
for rate, field in zip(rates, threshold_fields):
    predicted = anchor_field + np.log(generation * rate * anchor_life) / gamma
    assert abs(field - predicted) < 1e-6
print("critical density falling with field (a = %.1f cm/MV): shift %.3f MV/cm"
      % (generation, threshold_fields[2] - fast))

# Late start of the slowest ramp
late_start = 9.0
late = ramp_breakdown(exponential_damage, rates[0], late_start)
late_formula = np.log(np.exp(gamma * late_start) + gamma * rates[0] * t0) / gamma
assert abs(late - late_formula) < 1e-7
print("start at %.1f MV/cm, R = %.2f MV/cm/s: shift %.4f MV/cm"
      % (late_start, rates[0], late - breakdown[0]))

# Staircase instead of a continuous ramp
step = 0.1
levels = step * np.arange(1, 111)
stair_damage = np.sum(step / rates[2] / life(levels))
smooth_damage = integral(exponential_damage, 0, levels[-1]) / rates[2]
stair_ratio = stair_damage / smooth_damage
assert abs(stair_ratio - gamma * step / (1 - np.exp(-gamma * step))) < 1e-7
print("steps of %.1f MV/cm: damage ratio %.4f, field correction %.3f MV/cm"
      % (step, stair_ratio, np.log(stair_ratio) / gamma))

# Weibull lifetimes: random samples broken by the integrated damage
shape = 4.0
grid = np.linspace(0, 14, 14001)
damage_curve = cumulative_trapezoid(exponential_damage(grid), grid,
                                    initial=0) / rates[2]
tolerated = np.random.default_rng(7).weibull(shape, 200000)
sample_fields = np.interp(tolerated, damage_curve, grid)
for failed in [0.01, 0.5]:
    sampled = np.quantile(sample_fields, failed)
    predicted = fast + np.log(-np.log(1 - failed)) / (gamma * shape)
    assert abs(sampled - predicted) < 0.006  # sampling error of the quantile
    print("Weibull shape %.0f, %2.0f %% failed: E = %.3f (sampled %.3f) MV/cm"
          % (shape, 100 * failed, predicted, sampled))

# Reciprocal-field law with the same lifetime and slope at the anchor
reciprocal = gamma * anchor_field**2


def reciprocal_damage(field):
    return np.exp(-reciprocal * (1 / field - 1 / anchor_field)) / anchor_life


small = 1e-4
log_slope = (np.log(reciprocal_damage(anchor_field + small))
             - np.log(reciprocal_damage(anchor_field - small))) / (2 * small)
assert abs(log_slope - gamma) < 1e-5
reciprocal_fields = [ramp_breakdown(reciprocal_damage, r, lower=5.0)
                     for r in rates]
print("reciprocal-field law: G = %.0f MV/cm" % reciprocal)
for rate, field in zip(rates, reciprocal_fields):
    print("   R = %.2f MV/cm/s: E_b = %.3f MV/cm" % (rate, field))
apparent = np.log(100) / (reciprocal_fields[2] - reciprocal_fields[0])
decades = np.log10(1 / reciprocal_damage(use_field) / life(use_field))
assert decades > 0 and apparent < gamma
print("   apparent gamma %.2f cm/MV; life at %.1f MV/cm longer by %.1f decades"
      % (apparent, use_field, decades))

# Tunnelling through an effective triangular barrier (rough parameters)
q, hbar, m0 = const.e, const.hbar, const.m_e
barrier_ev, mass_ratio = 2.7, 0.42
barrier = barrier_ev * q
mass = mass_ratio * m0
slope_field = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * hbar * q)


def tunnel_current(field):
    """Current density in A/cm2 for a field in MV/cm, cold emitter."""
    f = field * 1e8
    prefactor = q**3 * m0 / (16 * np.pi**2 * hbar * mass * barrier)
    return prefactor * f**2 * np.exp(-slope_field / f) / 1e4


force = q * fast * 1e8
exit_nm = barrier / force * 1e9
action = 2 * integral(lambda x: np.sqrt(2 * mass * max(
    barrier - force * x * 1e-9, 0)) / hbar * 1e-9, 0, exit_nm)
assert abs(action / (slope_field / (fast * 1e8)) - 1) < 1e-6


def emitted_current(field, thermal_ev):
    """Energy integral over emitter electrons; zero thermal_ev means cold."""
    exponent = slope_field / (field * 1e8)

    def integrand(energy):
        if thermal_ev > 0:
            supply = thermal_ev * np.logaddexp(0, -energy / thermal_ev)
        else:
            supply = max(-energy, 0)
        return supply * np.exp(-exponent * (1 - energy / barrier_ev)**1.5)

    total = integral(integrand, -2, 0)
    if thermal_ev > 0:
        total += integral(integrand, 0, barrier_ev)
    return q * m0 / (2 * np.pi**2 * hbar**3) * total * q**2 / 1e4


thermal = const.k * temperature / q
cold = emitted_current(fast, 0)
hot = emitted_current(fast, thermal)
# The closed formula expands the exponent to first order in energy
assert abs(cold / tunnel_current(fast) - 1) < 0.1
print("barrier %.1f eV, mass %.2f m0: J at %.2f MV/cm = %.2f A/cm2"
      % (barrier_ev, mass_ratio, fast, tunnel_current(fast)))
print("   thermal enhancement of J at 150 C = %.2f" % (hot / cold))
charges = [integral(tunnel_current, 1, e) / r
           for e, r in zip(breakdown, rates)]
assert charges[0] > charges[1] > charges[2]
for rate, charge in zip(rates, charges):
    print("   injected charge at R = %.2f MV/cm/s: %.2f C/cm2"
          % (rate, charge))

# Trapped sheet at mid-oxide, at fixed applied voltage
trapped = 1e12
permittivity = 3.9 * const.epsilon_0 / 100
half = thickness_nm * 1e-7 / 2
voltage = fast * 1e6 * 2 * half
sheet_jump = q * trapped / permittivity
cathode, anode = np.linalg.solve([[half, half], [-1, 1]],
                                 [voltage, sheet_jump])
distortion = (anode - fast * 1e6) / 1e6
assert abs(distortion - sheet_jump / 2e6) < 1e-8
assert abs((fast * 1e6 - cathode) / 1e6 - distortion) < 1e-8
print("trapped %.0e electrons/cm2 at mid-oxide: field change +/-%.3f MV/cm"
      % (trapped, distortion))
print("   that is %.1e of the charge injected at R = %.2f MV/cm/s"
      % (q * trapped / charges[2], rates[2]))

# Self-heating of a disc capacitor and an error in temperature
area, conductivity, activation = 1e-4, 2.0, 0.7
radius = np.sqrt(area / np.pi)
power = hot * voltage
heating = power * radius / conductivity


def thermal_shift(rise):
    factor = np.exp(activation * q / const.k
                    * (1 / temperature - 1 / (temperature + rise)))
    return ramp_breakdown(lambda e: factor * exponential_damage(e),
                          rates[2]) - fast


print("area %.0e cm2, substrate %.1f W/(cm K), activation %.1f eV"
      % (area, conductivity, activation))
print("   heating at breakdown %.2f K: shift %.4f MV/cm"
      % (heating, thermal_shift(heating)))
print("   stage 10 K too hot: shift %.3f MV/cm" % thermal_shift(10.0))
print("every check passed")
```

It prints:

```
gamma = 4.00 cm/MV; oxide 50 nm; T = 423.15 K
anchor lifetime = 100 s at 9.5 MV/cm
t0 = 3.186e+18 s; crossover rate = 7.85e-20 MV/cm/s
gamma*R*t0 =   0.01: gamma*E_b = 0.0100, log limit -4.6052
gamma*R*t0 =   0.10: gamma*E_b = 0.0953, log limit -2.3026
gamma*R*t0 =   1.00: gamma*E_b = 0.6931, log limit 0.0000
gamma*R*t0 =  10.00: gamma*E_b = 2.3979, log limit 2.3026
gamma*R*t0 = 100.00: gamma*E_b = 4.6151, log limit 4.6052
R = 0.01 MV/cm/s (0.05 V/s): E_b = 9.847 MV/cm (49.23 V)
   ramp time 984.7 s; constant-stress life at E_b 25.000 s
R = 0.10 MV/cm/s (0.50 V/s): E_b = 10.422 MV/cm (52.11 V)
   ramp time 104.2 s; constant-stress life at E_b 2.500 s
R = 1.00 MV/cm/s (5.00 V/s): E_b = 10.998 MV/cm (54.99 V)
   ramp time 11.0 s; constant-stress life at E_b 0.250 s
slope = 0.5756 MV/cm per decade; recovered gamma = 4.0000 cm/MV
damage made in last 0.25 MV/cm = 63.21 %
damage made in last 1.00 MV/cm = 98.17 %
life at 4.0 MV/cm = 3.585e+11 s = 1.137e+04 years
gamma 10 % lower, same E_b: life shorter by factor 14.8
nonlinear separable kinetics: E_b = 10.998 MV/cm
critical density falling with field (a = 2.0 cm/MV): shift -0.173 MV/cm
start at 9.0 MV/cm, R = 0.01 MV/cm/s: shift 0.0083 MV/cm
steps of 0.1 MV/cm: damage ratio 1.2133, field correction 0.048 MV/cm
Weibull shape 4,  1 % failed: E = 10.710 (sampled 10.711) MV/cm
Weibull shape 4, 50 % failed: E = 10.975 (sampled 10.975) MV/cm
reciprocal-field law: G = 361 MV/cm
   R = 0.01 MV/cm/s: E_b = 9.854 MV/cm
   R = 0.10 MV/cm/s: E_b = 10.478 MV/cm
   R = 1.00 MV/cm/s: E_b = 11.185 MV/cm
   apparent gamma 3.46 cm/MV; life at 4.0 MV/cm longer by 13.1 decades
barrier 2.7 eV, mass 0.42 m0: J at 11.00 MV/cm = 2.89 A/cm2
   thermal enhancement of J at 150 C = 1.26
   injected charge at R = 0.01 MV/cm/s: 11.86 C/cm2
   injected charge at R = 0.10 MV/cm/s: 4.44 C/cm2
   injected charge at R = 1.00 MV/cm/s: 1.46 C/cm2
trapped 1e+12 electrons/cm2 at mid-oxide: field change +/-0.232 MV/cm
   that is 1.1e-07 of the charge injected at R = 1.00 MV/cm/s
area 1e-04 cm2, substrate 2.0 W/(cm K), activation 0.7 eV
   heating at breakdown 0.54 K: shift -0.0061 MV/cm
   stage 10 K too hot: shift -0.111 MV/cm
every check passed
```
